\section*{The dipole moment of a diatomic molecule: charge, overlap and hybridisation terms}

\textbf{Student.} A population analysis gives me a charge on each atom of a diatomic molecule. Why is the dipole moment not that charge times the bond length?

\textbf{Lecturer.} Because placing the electrons on the nuclei discards two displacements: that of the charge shared between the atoms, and that of each atom's own cloud. We shall derive both and evaluate them in a model. Lengths are in bohr ($a_0$), charges in units of $e$, and dipoles in $ea_0$, which equals 2.54 D (debye). The molecule is neutral, and its nuclei are fixed on the $z$ axis at $z_K$, with core charges $Z_K$. The electrons outside the cores are described by real normalised functions $\chi_i$, each attached to one nucleus, with overlaps $S_{ij}=\langle i|j\rangle$ and a real symmetric density matrix $P$. The electron density and the dipole are
\begin{equation}
\rho=\sum_{ij}P_{ij}\chi_i\chi_j,\qquad
\mu=\sum_K Z_Kz_K-\sum_{ij}P_{ij}\langle i|z|j\rangle .
\label{eq:mu}
\end{equation}
A positive $\mu$ means that the positive end points towards $+z$.

\textbf{Student.} I see no atomic charges there. A product of functions on different atoms belongs to neither atom.

\textbf{Lecturer.} Let $\bar z_{ij}$ be the midpoint between the nuclei that carry $\chi_i$ and $\chi_j$; if they share a nucleus, it is that nucleus. Add and subtract it:
\begin{equation}
\langle i|z|j\rangle=\bar z_{ij}S_{ij}+\langle i|z-\bar z_{ij}|j\rangle .
\end{equation}
In the first piece, half of $P_{ij}S_{ij}$ is placed on each nucleus. Since $P$ and $S$ are symmetric, the halves collect into the Mulliken charges
\begin{equation}
Q_K=Z_K-\sum_{i\in K}(PS)_{ii}.
\end{equation}
Sort the second piece into pairs on different atoms and pairs on the same atom. Then
\begin{equation}
\begin{aligned}
\mu&=\mu_Q+\mu_{\rm ov}+\mu_{\rm hyb},\qquad \mu_Q=\sum_KQ_Kz_K,\\
\mu_{\rm ov}&=-2\sum_{K<L}\;\sum_{i\in K,\,j\in L}P_{ij}\langle i|z-\bar z_{ij}|j\rangle,\\
\mu_{\rm hyb}&=-\sum_K\sum_{i,j\in K}P_{ij}\langle i|z-z_K|j\rangle .
\end{aligned}
\label{eq:split}
\end{equation}
For $S_{ij}\neq0$ write $\langle i|z-\bar z_{ij}|j\rangle=S_{ij}\delta_{ij}$. The length $\delta_{ij}$ is the displacement of the centroid of $\chi_i\chi_j$ from the midpoint, so each pair contributes minus its overlap population $2P_{ij}S_{ij}$ times that displacement. This is the overlap, or homopolar, term. In the hybridisation term, parity removes every pair with equal parity about the nucleus. In a basis of $s$ and $p$ functions, what remains is $-2P_{sp}\langle s|z-z_K|p_z\rangle$ for each such pair on an atom.

\textbf{Student.} You have separated a quantity that contains $z$ into three parts. Surely they change when I move the origin.

\textbf{Lecturer.} Move it by $z_0$. The last two terms contain differences of positions and stay as they are. The first changes by $-z_0\sum_KQ_K$, which vanishes for a neutral molecule.

\textbf{Student.} Then show me all three in a case that I can solve by hand.

\textbf{Lecturer.} An overlap term needs functions on two atoms. With functions of definite parity, a hybridisation term needs two of opposite parity on one atom. Three functions are therefore the minimum. Take a model of the etch gas HF, with fluorine as atom $A$ at $z_A=-R/2$ and hydrogen as atom $B$ at $z_B=R/2$. We assume that the $1s$ pair and the two $\pi$ pairs of $A$ form a fixed cloud with inversion symmetry about $A$. Such a cloud has the dipole of a point charge at the nucleus, so it can be counted in the core. This leaves $Z_A=3$, $Z_B=1$ and four $\sigma$ electrons. For these we use the Slater functions $2s$ and $2p_z$ on $A$, with a common exponent $\zeta$, and $1s$ on $B$, with exponent $\beta$:
\begin{equation}
\begin{gathered}
s=\sqrt{\frac{\zeta^5}{3\pi}}\;r_Ae^{-\zeta r_A},\qquad
p=\sqrt{\frac{\zeta^5}{\pi}}\;(z-z_A)e^{-\zeta r_A},\\
h=\sqrt{\frac{\beta^3}{\pi}}\;e^{-\beta r_B}.
\end{gathered}
\end{equation}
Here $r_A$ and $r_B$ are the distances from the nuclei, and the positive lobe of $p$ faces $B$. Parity gives $\langle s|p\rangle=0$, so the one-centre dipole integral is independent of the origin:
\begin{equation}
d=\langle s|z|p\rangle
=\frac{\zeta^5}{\pi\sqrt3}\,\frac{4\pi}{3}\int_0^\infty r^5e^{-2\zeta r}\,dr
=\frac{5}{2\sqrt3\,\zeta}.
\label{eq:d}
\end{equation}
The factor $4\pi/3$ is the angular integral of $\cos^2\theta$, and the radial integral is $5!/(2\zeta)^6$.

\textbf{Student.} That was the one-centre integral. You still owe me the overlaps and their centroids.

\textbf{Lecturer.} For $k=s,p$ define $S_k=\langle k|h\rangle$ and $M_k=\langle k|z|h\rangle=S_k\delta_k$, the midpoint being the origin. Use the coordinates $\xi=(r_A+r_B)/R\ge1$ and $\eta=(r_A-r_B)/R$, with $-1\le\eta\le1$. Then $z=R\xi\eta/2$, $r_A=R(\xi+\eta)/2$ and $z-z_A=R(1+\xi\eta)/2$. After integration around the axis, the volume element is $2\pi(R/2)^3(\xi^2-\eta^2)\,d\xi\,d\eta$. The exponentials combine to $e^{-a\xi-b\eta}$, with $a=R(\zeta+\beta)/2$ and $b=R(\zeta-\beta)/2$. For $b\neq0$, integration by parts gives
\begin{equation}
\begin{aligned}
A_n&=\int_1^\infty\xi^ne^{-a\xi}\,d\xi=\frac{e^{-a}+nA_{n-1}}{a},\\
B_n&=\int_{-1}^1\eta^ne^{-b\eta}\,d\eta=\frac{(-1)^ne^{b}-e^{-b}+nB_{n-1}}{b},
\end{aligned}
\end{equation}
where the last term of each numerator is absent for $n=0$. Multiply out the polynomials and put $C=R^4\sqrt{\zeta^5\beta^3}/8$:
\begin{equation}
\begin{aligned}
S_s&=\frac{C}{\sqrt3}\,(A_3B_0+A_2B_1-A_1B_2-A_0B_3),\\
S_p&=C\,(A_2B_0-A_0B_2+A_3B_1-A_1B_3),\\
M_s&=\frac{RC}{2\sqrt3}\,(A_4B_1+A_3B_2-A_2B_3-A_1B_4),\\
M_p&=\frac{RC}{2}\,(A_3B_1-A_1B_3+A_4B_2-A_2B_4).
\end{aligned}
\end{equation}
The extra factor $z$ in $M_k$ supplies $R/2$ and raises each index by one.

\textbf{Student.} And $P$? If you pick it freely, you can give the three terms whatever sizes suit you.

\textbf{Lecturer.} We obtain it from an effective one-electron Hamiltonian, filling its two lowest orbitals with two electrons each. Adding a multiple of $S$ to $H$ shifts all levels equally and leaves the orbitals unchanged, so we may set $H_{hh}=0$. We assume no direct coupling between $s$ and $p$. In the order $s,p,h$,
\begin{equation}
H=\begin{pmatrix}\epsilon_s&0&t_s\\0&\epsilon_p&t_p\\t_s&t_p&0\end{pmatrix},\qquad
S=\begin{pmatrix}1&0&S_s\\0&1&S_p\\S_s&S_p&1\end{pmatrix}.
\end{equation}
The functions are linearly independent, so $\Delta=\det S=1-S_s^2-S_p^2$ is positive. The condition $\det(H-ES)=0$ becomes $E^3-c_2E^2-c_1E+c_0=0$, with
\begin{equation}
\begin{aligned}
\Delta\,c_2&=\epsilon_s(1-S_p^2)+\epsilon_p(1-S_s^2)-2(t_sS_s+t_pS_p),\\
\Delta\,c_1&=t_s^2+t_p^2+2\epsilon_pt_sS_s+2\epsilon_st_pS_p-\epsilon_s\epsilon_p,\\
\Delta\,c_0&=\epsilon_pt_s^2+\epsilon_st_p^2 .
\end{aligned}
\end{equation}
The roots are real because $H$ is symmetric and $S$ is positive definite. The trigonometric solution of the cubic gives them in ascending order for $m=1,2,3$:
\begin{equation}
\begin{gathered}
E_m=\frac{c_2}{3}+2g\cos\Big(\phi+\frac{2\pi m}{3}\Big),\qquad g=\frac{\sqrt{c_2^2+3c_1}}{3},\\
\phi=\frac13\arccos\frac{2c_2^3+9c_1c_2-27c_0}{54g^3}.
\end{gathered}
\end{equation}
For a root $E$ different from $\epsilon_s$ and $\epsilon_p$, the first two rows of $(H-ES)v=0$ give the coefficient vector and its squared norm:
\begin{equation}
\begin{gathered}
v=(-x_s,-x_p,1)^T,\qquad x_k=\frac{t_k-ES_k}{\epsilon_k-E},\\
N=v^TSv=1+x_s^2+x_p^2-2(x_sS_s+x_pS_p).
\end{gathered}
\label{eq:vec}
\end{equation}

\textbf{Student.} So I have to add up two occupied orbitals, each with a different root of a cubic in it.

\textbf{Lecturer.} You can subtract the empty one instead. The three orbitals are orthonormal in the metric $S$, so completeness reads $\sum_m v_mv_m^T/N_m=S^{-1}$. From here on, $x_k$, $v$ and $N$ without an orbital label refer to the empty level $E_3$. Then
\begin{equation}
P=2\Big(S^{-1}-\frac{vv^T}{N}\Big),\qquad
S^{-1}={\rm diag}(1,1,0)+\frac{ww^T}{\Delta},
\label{eq:P}
\end{equation}
with $w=(-S_s,-S_p,1)^T$; multiplication by $S$ confirms the inverse. The off-diagonal elements are
\begin{equation}
P_{kh}=2\Big(\frac{x_k}{N}-\frac{S_k}{\Delta}\Big),\qquad
P_{sp}=2\Big(\frac{S_sS_p}{\Delta}-\frac{x_sx_p}{N}\Big).
\label{eq:off}
\end{equation}
The Mulliken population of $h$ is $(PS)_{hh}=2-2(1-x_sS_s-x_pS_p)/N$. Subtract it from $Z_B=1$ and use the expression for $N$ to obtain $Q=Q_B=-Q_A$. The general formula \eqref{eq:split} now reads
\begin{equation}
\begin{aligned}
\mu_Q&=QR,\qquad Q=\frac{1-x_s^2-x_p^2}{N},\\
\mu_{\rm ov}&=-2\,(P_{sh}S_s\delta_s+P_{ph}S_p\delta_p),\\
\mu_{\rm hyb}&=-2P_{sp}\,d=-\frac{5P_{sp}}{\sqrt3\,\zeta}.
\end{aligned}
\label{eq:model}
\end{equation}

\textbf{Student.} Wait. You set both $H_{sp}$ and $S_{sp}$ to zero. How can $s$ and $p$ hybridise?

\textbf{Lecturer.} Both couple to $h$, so both enter the same orbitals. If you cut either link by setting $t_k=S_k=0$, that $x_k$ vanishes, and Eq.~\eqref{eq:off} gives $P_{sp}=0$. With both links present, $P_{sp}$ contributes to the dipole. It enters no Mulliken population, since there it is multiplied by $S_{sp}=0$.

\textbf{Student.} It could still be too small to matter. Give me numbers.

\textbf{Lecturer.} We take the assumed parameters $R=1.7\,a_0$, $\zeta=2.5\,a_0^{-1}$ and $\beta=1.2\,a_0^{-1}$, with the assumed energies $\epsilon_s=-24$ eV, $\epsilon_p=-4$ eV, $t_s=-15$ eV and $t_p=-8$ eV. Every number that follows belongs to this model. The integrals are $S_s=0.478$, $S_p=0.358$, $\delta_s=-0.195\,a_0$, $\delta_p=0.655\,a_0$ and $d=0.577\,a_0$. The levels lie at $-24.45$, $-6.29$ and $24.60$ eV. The empty orbital has $x_s=0.550$, $x_p=0.588$ and $N=0.702$. Hence $Q=0.501$, $P_{sh}=0.084$, $P_{ph}=0.563$ and $P_{sp}=-0.391$, and Eq.~\eqref{eq:model} gives the following terms.

\begin{center}
\begin{tabular}{lrr}
\hline
Term & in $ea_0$ & in D\\
\hline
Point charges, $\mu_Q$ & $0.852$ & $2.17$\\
Overlap, $\mu_{\rm ov}$ & $-0.248$ & $-0.63$\\
Hybridisation, $\mu_{\rm hyb}$ & $0.451$ & $1.15$\\
\hline
Sum, $\mu$ & $1.055$ & $2.68$\\
\hline
\end{tabular}
\end{center}

The point charges supply 81 percent of the total, and the other two terms have opposite signs.

\textbf{Student.} Why opposite? The electrons have moved towards $A$, so I would expect every term to be positive.

\textbf{Lecturer.} The centroid of $sh$ does lie on the $A$ side of the midpoint. The product $ph$, however, is negative behind $A$, where $z$ is negative too. That region raises $M_p$ and lowers $S_p$, and the centroid of $ph$ comes out on the $B$ side. Both overlap populations are positive and the $p$ contribution is the larger in magnitude, so $\mu_{\rm ov}<0$. As for the atomic term, $P_{sp}<0$ makes the density $2P_{sp}\,sp$ negative on the side facing $B$ and positive behind $A$. It integrates to zero, but it shifts electrons away from $B$, so $\mu_{\rm hyb}>0$.

\textbf{Student.} I want a check that uses neither populations nor your completeness argument.

\textbf{Lecturer.} Build the two occupied orbitals $\psi_m$ from Eq.~\eqref{eq:vec} at $E_1$ and $E_2$, normalise them, and integrate $z\psi_m^2$ numerically, term by term, over $\xi$ and $\eta$. Their centroids are $\langle z\rangle_1=-0.7542\,a_0$ and $\langle z\rangle_2=-0.6234\,a_0$. The cores contribute $-3R/2+R/2=-R$, so Eq.~\eqref{eq:mu} gives
\begin{equation}
\mu=-R-2\big(\langle z\rangle_1+\langle z\rangle_2\big)=1.055\,ea_0 ,
\end{equation}
in agreement with the sum of the three terms.

\textbf{Student.} Perhaps the extra terms are just proportional to the charge transfer and vanish with it.

\textbf{Lecturer.} By Eq.~\eqref{eq:model}, $Q=0$ when $x_s^2+x_p^2=1$. Divide our two $x_k$ by $\sqrt{x_s^2+x_p^2}$, recompute $N$, and fill the two-dimensional space orthogonal to the new $v$. Equation~\eqref{eq:P} describes this closed-shell state as well. Both of its atoms are neutral by Mulliken's count, yet it has $\mu_{\rm ov}=-0.70$ D and $\mu_{\rm hyb}=1.99$ D, for a total of $1.29$ D.

\textbf{Student.} Then I object to the word hybridisation. If I start from hybrids $\chi_\pm=(s\pm p)/\sqrt2$, the dipole integral between them is zero, and your term disappears.

\textbf{Lecturer.} It moves to the diagonal. Your hybrids have their centroids at $z_A\pm d$, and their density matrix elements obey $P_{++}-P_{--}=2P_{sp}$. The last line of Eq.~\eqref{eq:split} gives $-d\,(P_{++}-P_{--})=-2P_{sp}d$ again. Each of the three terms sums over all the functions of an atom, as a trace or a scalar product, so an orthogonal transformation within one atom leaves each unchanged.

\textbf{Student.} One choice is still arbitrary: you gave half of the overlap population to each atom.

\textbf{Lecturer.} That choice does affect the terms. Return to the ground state, whose total overlap population is $n_{\rm ov}=2(P_{sh}S_s+P_{ph}S_p)=0.483$. Give a fraction $\lambda$ of it to $B$ and the rest to $A$. The point from which the centroids are measured moves to $(\lambda-\tfrac12)R$, and
\begin{equation}
\begin{aligned}
\mu_Q(\lambda)&=\mu_Q-(\lambda-\tfrac12)\,n_{\rm ov}R,\\
\mu_{\rm ov}(\lambda)&=\mu_{\rm ov}+(\lambda-\tfrac12)\,n_{\rm ov}R .
\end{aligned}
\end{equation}
At $\lambda=\tfrac12-\mu_{\rm ov}/(n_{\rm ov}R)=0.802$ the overlap term vanishes, and the charge on $B$ is 0.355 instead of 0.501. The sum of these two terms is independent of $\lambda$, and so is $\mu_{\rm hyb}$, which involves no two-centre product. The atomic charge thus depends on the rule for sharing, while the dipole is fixed by the density and the cores and remains $2.68$ D for every $\lambda$.